**Entry speed of electrons at a positive electrode**

For Boltzmann ions at temperature $T_i$ and isothermal electrons of temperature $T_e$ and mass $m$, whose density falls towards the electrode, a monotone sheath needs an entry drift of at least $c=\sqrt{k(T_e+T_i)/m}$. The program finds this threshold from the eigenvalues of the fluid-Poisson equations and asserts that it agrees with the formula for three temperature ratios. Nonlinear integrations assert a monotone sheath just above $c$, bounded oscillation in a case between $\sqrt{kT_e/m}$ and $c$, and electron pile-up in a slower case. The presheath is integrated from its separate balance equations, and its density fall and potential drop are compared with the derived expressions. For $T_e=3$ eV and $T_i=0.05$ eV the output gives $c=7.32\times10^5$ m/s and a sheath about 0.26 cm thick at 20 V. It also shows that an adiabatic electron closure would raise the threshold by a factor of 1.72. The drift drives ion-acoustic waves in the kinetic dispersion relation, and the program asserts that the selected wave does not grow without drift.

## Numerical check

```python
"""Electron sheath at a positive electrode: entry condition for the electron drift.
Result under test: with Boltzmann ions (temperature Ti) and isothermal flowing
electrons (temperature Te, mass m) whose density falls towards the electrode,
a monotone sheath needs drift >= c = sqrt(k(Te+Ti)/m); the presheath gives equality.
Scaled symbols: speed v in sqrt(kTe/m), potential psi in kTe/e, length in the
Debye length of the edge, density in the edge density, tau = Ti/Te,
v0 = drift at the sheath edge, F = d(psi)/dx, x pointing to the electrode.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, newton
from scipy.special import wofz, erfcx


def sheath_rhs(x, y, v0, tau, gamma=1.0):
    """Electron momentum, ion force balance and Poisson equation."""
    v, ni, F, psi = y
    ne = v0 / v
    return [F / (v - gamma * ne**(gamma - 1) / v), -ni * F / tau, ne - ni, F]


def edge_rate_squared(v0, tau, gamma=1.0):
    """Squared spatial growth rate at the edge from a numerical Jacobian."""
    base = np.array([v0, 1.0, 0.0, 0.0])
    h = 1e-5
    jac = np.zeros((4, 4))
    for j in range(4):
        step = np.zeros(4)
        step[j] = h
        up = np.array(sheath_rhs(0, base + step, v0, tau, gamma))
        down = np.array(sheath_rhs(0, base - step, v0, tau, gamma))
        jac[:, j] = (up - down) / (2 * h)
    return np.trace(jac @ jac) / 2


def threshold(tau, gamma=1.0):
    low = np.sqrt(gamma) * (1 + 1e-4)
    return brentq(lambda v: edge_rate_squared(v, tau, gamma), low, 4.0)


def integrate_sheath(start, v0, tau, psi_end, x_max):
    def reached(x, y, *args):
        return y[3] - psi_end
    reached.terminal = True
    return solve_ivp(sheath_rhs, (0, x_max), start, args=(v0, tau),
                     events=reached, rtol=1e-9, atol=1e-12)


def fast_speed(psi, v0):
    """Electron speed at psi on the rarefied branch (v0 >= 1)."""
    return brentq(lambda v: (v*v - v0*v0)/2 - np.log(v/v0) - psi,
                  v0, v0 + np.sqrt(2*psi), xtol=1e-14)


def half_field_squared(psi, v0, tau):
    """First integral of the Poisson equation, zero field at the edge."""
    v = fast_speed(psi, v0)
    return v0*(v - v0) + v0/v - 1 + tau*np.expm1(-psi/tau)


# Inputs of the example (rough typical values of a low-pressure argon discharge)
Te, Ti = 3.0, 0.05                 # eV
n_bulk = 1e9                       # cm^-3
bias = 20.0                        # V, electrode above sheath edge
pressure, T_gas = 1.0, 300.0       # mTorr, K
ion_mass = 39.95 * const.atomic_mass
sigma_total, sigma_ionise = 2e-15, 5e-17   # cm^2, rough
tau = Ti / Te
c = np.sqrt(1 + tau)
psi_b = bias / Te

# Threshold from the eigenvalues against the derived speed
for t in (tau, 0.2, 1.0):
    assert abs(threshold(t) / np.sqrt(1 + t) - 1) < 1e-6
    assert abs(threshold(t, 3.0) / np.sqrt(3 + t) - 1) < 1e-6
for v0, t in ((0.5, tau), (1.1, 0.5), (1.4, 0.5)):
    formula = 1/t - 1/(v0*v0 - 1)
    assert abs(edge_rate_squared(v0, t) - formula) < 1e-5 * abs(formula)

# Slightly fast entry: monotone sheath, and the first integral holds
v_fast, seed = 1.02 * c, 1e-3
run = integrate_sheath([v_fast, 1, seed, 0], v_fast, tau, psi_b, 50)
assert run.status == 1 and np.all(run.y[2] > 0)
energy = seed**2/2 + half_field_squared(run.y[3, -1], v_fast, tau)
assert abs(run.y[2, -1]**2 / 2 / energy - 1) < 1e-5

# Entry speed in the forbidden range: bounded oscillation, no sheath
v_mid = np.sqrt(1.25)
run = integrate_sheath([v_mid, 1, seed, 0], v_mid, 0.5, psi_b, 40)
assert run.status == 0 and run.y[2].min() < -seed/2
assert np.abs(run.y[3]).max() < 0.01

# Slow entry: growth, but with electrons piling up
v_slow = 0.5
run = integrate_sheath([v_slow, 1, seed, 0], v_slow, tau, psi_b, 50)
assert run.status == 1 and np.all(np.diff(run.y[0]) < 0)
pile_up = v_slow / run.y[0, -1]
implicit = v_slow**2/2 * (1/pile_up**2 - 1) + np.log(pile_up)
assert abs(implicit - psi_b) < 1e-5

# Nonlinear charge sign: equality suffices, a lower speed fails near the edge
for t in (tau, 0.2, 1.0):
    v_eq = np.sqrt(1 + t)
    for psi in np.geomspace(1e-3, 30, 40):
        assert v_eq / fast_speed(psi, v_eq) > np.exp(-psi / t)
    v_low, psi = np.sqrt(1 + 0.9*t), 0.01 * t*t
    assert v_low / fast_speed(psi, v_low) < np.exp(-psi / t)

# One-way electrons: half-Maxwellian moments and thinning under acceleration
def half_maxwellian(v):
    return np.sqrt(2/np.pi) * np.exp(-v*v/2)


mean_half = quad(lambda v: v*half_maxwellian(v), 0, 12)[0]
spread_half = quad(lambda v: (v - mean_half)**2 * half_maxwellian(v), 0, 12)[0]
thinned = []
for psi in (0.1, 1.0, psi_b):
    flux_form = quad(lambda v: half_maxwellian(v)*v/np.sqrt(v*v + 2*psi), 0, 12)[0]
    assert abs(flux_form - erfcx(np.sqrt(psi))) < 1e-7
    thinned.append(flux_form)
assert 1 > thinned[0] > thinned[1] > thinned[2]


# Presheath: solve the separate balances for the slopes of ln n, v and psi
def presheath_slopes(v, source, drag, dlnA):
    matrix = np.array([[v, 1, 0], [1, v, -1], [tau, 0, 1]])
    return np.linalg.solve(matrix, [source - v*dlnA, -drag*v, 0])


for v, source, drag, dlnA in ((0.3, 0.2, 0.5, -0.4), (0.8, 0.1, 0.3, -1.0)):
    slope = (c*c*source + drag*v*v - c*c*v*dlnA) / (c*c - v*v)
    assert abs(presheath_slopes(v, source, drag, dlnA)[1] - slope) < 1e-10


def near_critical(x, y):
    return y[1] - 0.999*c


near_critical.terminal = True
v_start = 0.005 * c
pre = solve_ivp(lambda x, y: presheath_slopes(y[1], 0, 0, -2/(10 - x)),
                (0, 9.9), [0, v_start, 0], events=near_critical,
                rtol=1e-9, atol=1e-12)
assert pre.status == 1 and np.all(np.diff(pre.y[1]) > 0)
ln_n, v_end, psi_pre = pre.y[:, -1]
gain = (v_end**2 - v_start**2) / 2
assert abs(ln_n + gain/c**2) < 1e-6
field_share = psi_pre / gain
assert abs(field_share - Ti/(Te + Ti)) < 1e-6
edge_ratio = np.exp(-0.5)
assert abs(np.exp(ln_n) - edge_ratio) < 2e-3   # stopped at 0.999 c
assert abs(psi_pre - tau/2) < 3e-3 * tau       # same reason

# Dimensional results
e, m = const.e, const.m_e
v_unit = np.sqrt(Te*e/m)                       # m/s
n_edge = edge_ratio * n_bulk                   # cm^-3
debye = 100*np.sqrt(const.epsilon_0*Te/(n_edge*1e6*e))   # cm
speed = c * v_unit
current = e * n_edge * speed*100 * 1e3         # mA/cm^2

# Sheath thickness by quadrature, checked by direct integration
psi_half = tau * np.log(2)
width = quad(lambda p: 1/np.sqrt(2*half_field_squared(p, c, tau)),
             psi_half, psi_b, limit=200)[0]
start = [fast_speed(psi_half, c), 0.5,
         np.sqrt(2*half_field_squared(psi_half, c, tau)), psi_half]
run = integrate_sheath(start, c, tau, psi_b, 50)
assert run.status == 1 and abs(run.t[-1]/width - 1) < 1e-4
thickness = width * debye

# Sizes of neglected effects
n_gas = pressure*1e-3*const.torr/(const.k*T_gas)*1e-6    # cm^-3
free_path = 1/(n_gas*sigma_total)
mass_root = np.sqrt(m/ion_mass)
born_ions = thickness*n_gas*sigma_ionise/mass_root
area_ratio = mass_root / c
flux_excess = edge_ratio*c*np.sqrt(2*np.pi)
omega_pi = np.sqrt(n_edge*1e6*e*e/(const.epsilon_0*ion_mass))


def response(z):
    return 1 + z*1j*np.sqrt(np.pi)*wofz(z)


def dispersion(w, K, drift):
    """w in ion plasma frequencies, K = wave number times Debye length."""
    ze = (w/K*mass_root - drift)/np.sqrt(2)
    zi = w/K/np.sqrt(2*tau)
    return 1 + response(ze)/K**2 + response(zi)/(tau*K**2)


def wave_root(K, drift):
    cold = 1/np.sqrt(1 + response(complex(-drift/np.sqrt(2)))/K**2)
    root = newton(dispersion, cold, args=(K, drift), tol=1e-11, maxiter=100)
    assert abs(dispersion(root, K, drift)) < 1e-6
    return root, cold


waves = [(K, *wave_root(K, c)) for K in np.arange(0.3, 1.51, 0.05)]
K_max, w_max, w_cold = max(waves, key=lambda item: item[1].imag)
assert w_max.imag > 0 and abs(w_max - w_cold) < 0.15*abs(w_max)
assert wave_root(K_max, 0.0)[0].imag < 0       # no drift, no growth
growth_time = 1/(w_max.imag*omega_pi)          # s
sound = np.sqrt(Te*e/ion_mass)                 # m/s

print(f"Electron temperature: {Te:.2f} eV")
print(f"Ion temperature: {Ti:.2f} eV")
print(f"Bulk density: {n_bulk:.2e} cm^-3")
print(f"Electrode above sheath edge: {bias:.1f} V")
print(f"Gas pressure: {pressure:.1f} mTorr; gas temperature: {T_gas:.0f} K")
print(f"Ion mass: {ion_mass/const.atomic_mass:.2f} u")
print(f"Electron thermal speed sqrt(kTe/m): {v_unit:.4e} m/s")
print(f"Minimum entry speed c: {speed:.4e} m/s = {speed*100:.4e} cm/s")
print(f"c over sqrt(kTe/m), formula: {c:.6f}")
print(f"c over sqrt(kTe/m), from eigenvalues: {threshold(tau):.6f}")
print(f"Drift energy m c^2/2: {(Te+Ti)/2:.4f} eV")
print(f"Edge/bulk density, formula: {edge_ratio:.4f}")
print(f"Edge/bulk density, integrated to 0.999 c: {np.exp(ln_n):.4f}")
print(f"Edge density: {n_edge:.3e} cm^-3")
print(f"Presheath potential drop: {Ti/2*1000:.1f} mV")
print(f"Field share of presheath drive: {100*field_share:.2f} %")
print(f"Electron current density: {current:.3f} mA/cm^2")
print(f"Edge Debye length: {debye:.4f} cm")
print(f"Sheath thickness from half ion density: {thickness:.4f} cm")
print(f"Sheath thickness in Debye lengths: {width:.3f}")
for volts in (0.05, 0.5, 5.0, bias):
    p = volts/Te
    ne, ni = c/fast_speed(p, c), np.exp(-p/tau)
    field = np.sqrt(2*half_field_squared(p, c, tau))*Te/debye
    print(f"At {volts:.2f} V: ne/ns {ne:.4f}, ni/ns {ni:.2e}, "
          f"field strength {field:.3f} V/cm")
print(f"Slow branch, entry speed: {v_slow:.2f} sqrt(kTe/m)")
print(f"Slow branch, electron density at electrode/edge: {pile_up:.1f}")
print(f"Half-Maxwellian mean speed: {mean_half:.4f} sqrt(kTe/m)")
print(f"Half-Maxwellian spread temperature: {spread_half:.4f} Te")
print(f"Half-Maxwellian density left at electrode: {thinned[-1]:.4f}")
print(f"Fluid flux / one-sided thermal flux of bulk: {flux_excess:.3f}")
print(f"Adiabatic (gamma=3) / isothermal entry speed: {threshold(tau,3.0)/c:.3f}")
print(f"Entry speed change for tenfold Ti: "
      f"{100*(np.sqrt((Te+10*Ti)/(Te+Ti))-1):.2f} %")
print(f"Gas density: {n_gas:.3e} cm^-3")
print(f"Rough total cross section: {sigma_total:.0e} cm^2")
print(f"Rough ionization cross section: {sigma_ionise:.0e} cm^2")
print(f"Electron mean free path: {free_path:.1f} cm")
print(f"Sheath thickness / mean free path: {thickness/free_path:.4f}")
print(f"Ions born in sheath / electron density, estimate: {born_ions:.3f}")
print(f"Largest electrode/wall area ratio, estimate: {area_ratio:.5f}")
print(f"Fastest wave, k times Debye length: {K_max:.2f}")
print(f"Fastest wave, growth rate: {w_max.imag:.3f} ion plasma frequencies")
print(f"Fastest wave, growth time: {growth_time*1e6:.3f} microseconds")
print(f"Ion-sound travel in one growth time: {sound*growth_time*100:.3f} cm")
print("finished without a failed check")
```

Printed output:

```
Electron temperature: 3.00 eV
Ion temperature: 0.05 eV
Bulk density: 1.00e+09 cm^-3
Electrode above sheath edge: 20.0 V
Gas pressure: 1.0 mTorr; gas temperature: 300 K
Ion mass: 39.95 u
Electron thermal speed sqrt(kTe/m): 7.2639e+05 m/s
Minimum entry speed c: 7.3242e+05 m/s = 7.3242e+07 cm/s
c over sqrt(kTe/m), formula: 1.008299
c over sqrt(kTe/m), from eigenvalues: 1.008299
Drift energy m c^2/2: 1.5250 eV
Edge/bulk density, formula: 0.6065
Edge/bulk density, integrated to 0.999 c: 0.6071
Edge density: 6.065e+08 cm^-3
Presheath potential drop: 25.0 mV
Field share of presheath drive: 1.64 %
Electron current density: 7.117 mA/cm^2
Edge Debye length: 0.0523 cm
Sheath thickness from half ion density: 0.2602 cm
Sheath thickness in Debye lengths: 4.978
At 0.05 V: ne/ns 0.8907, ni/ns 3.68e-01, field strength 5.694 V/cm
At 0.50 V: ne/ns 0.7038, ni/ns 4.54e-05, field strength 27.521 V/cm
At 5.00 V: ne/ns 0.4066, ni/ns 3.72e-44, field strength 75.853 V/cm
At 20.00 V: ne/ns 0.2433, ni/ns 1.92e-174, field strength 125.423 V/cm
Slow branch, entry speed: 0.50 sqrt(kTe/m)
Slow branch, electron density at electrode/edge: 890.4
Half-Maxwellian mean speed: 0.7979 sqrt(kTe/m)
Half-Maxwellian spread temperature: 0.3634 Te
Half-Maxwellian density left at electrode: 0.2049
Fluid flux / one-sided thermal flux of bulk: 1.533
Adiabatic (gamma=3) / isothermal entry speed: 1.723
Entry speed change for tenfold Ti: 7.12 %
Gas density: 3.219e+13 cm^-3
Rough total cross section: 2e-15 cm^2
Rough ionization cross section: 5e-17 cm^2
Electron mean free path: 15.5 cm
Sheath thickness / mean free path: 0.0168
Ions born in sheath / electron density, estimate: 0.113
Largest electrode/wall area ratio, estimate: 0.00368
Fastest wave, k times Debye length: 0.65
Fastest wave, growth rate: 0.252 ion plasma frequencies
Fastest wave, growth time: 0.772 microseconds
Ion-sound travel in one growth time: 0.208 cm
finished without a failed check
```
